# Temperature Scaling of the Transparency Density in Ideal Bands and Dots

In a semiconductor with one parabolic electron band and one parabolic hole band in $d=1,2,3$ dimensions, the carrier density at which optical gain first appears is

$$
n_{\rm tr}=2\left(\frac{m_e k_BT}{2\pi}\right)^{d/2}F_d(x^*),\qquad
m_e^{d/2}F_d(x^*)=m_h^{d/2}F_d(-x^*),
$$

$$
F_d(x)=\frac{2}{\Gamma(d/2)}\int_0^\infty\frac{t^{d-1}\,dt}{1+e^{t^2-x}} .
$$

The number $x^*$ depends on the mass ratio and on $d$, but not on temperature, so $n_{\rm tr}\propto T^{d/2}$. A quantum dot with one spin-degenerate level for electrons and one for holes has no band, but it obeys the corresponding law with power zero: it is transparent at one electron and one hole per dot at every temperature.

The algebra uses atomic units, in which $\hbar$ and the free-electron mass are 1. The model has these assumptions. The masses $m_e$ and $m_h$ do not depend on temperature, and each band has two spin states. The region is undoped and neutral, so the electron density $n$ equals the hole density. Carriers within each band are in equilibrium at a common temperature $T$, while the two bands have separate chemical potentials. Light couples an electron state to the valence state of the same wavevector, and the transition has no line width.

Let $f_e$ be the probability that the conduction state at wavevector $k$ holds an electron, and $f_h$ the probability that the valence state at the same $k$ holds a hole. Stimulated emission needs both carriers and absorption needs neither. The two processes have the same matrix element, so the net emission is proportional to

$$
f_ef_h-(1-f_e)(1-f_h)=f_ef_h-1+f_e+f_h-f_ef_h=f_e+f_h-1 .
$$

Measure the electron energy $\varepsilon_e=k^2/2m_e$ and chemical potential $\mu_e$ upward from the conduction edge. Measure the hole energy $\varepsilon_h=k^2/2m_h$ and chemical potential $\mu_h$ downward from the valence edge. Then

$$
f_e=\frac{1}{1+e^{(\varepsilon_e-\mu_e)/k_BT}},\qquad
1-f_h=\frac{1}{1+e^{(\mu_h-\varepsilon_h)/k_BT}} .
$$

Gain requires $f_e>1-f_h$. The larger fraction has the smaller exponent, so this means $\varepsilon_e-\mu_e<\mu_h-\varepsilon_h$, or

$$
\mu_e+\mu_h>\frac{k^2}{2m_e}+\frac{k^2}{2m_h}.
$$

The right side is smallest at $k=0$. Both chemical potentials rise with density, so gain first becomes possible, at the band edge, when

$$
\mu_e+\mu_h=0 .
$$

In other words, the separation of the two Fermi levels then equals the band gap. A rigid change of the gap, whether caused by heating or by the carriers themselves, drops out because the chemical potentials are measured from the actual edges.

The density follows from counting states. With two spins,

$$
n=2\int\frac{d^dk}{(2\pi)^d}\,f_e
=\frac{2}{(2\pi)^d}\,\frac{2\pi^{d/2}}{\Gamma(d/2)}\int_0^\infty
\frac{k^{d-1}\,dk}{1+e^{k^2/(2m_ek_BT)-\mu_e/k_BT}},
$$

where $2\pi^{d/2}/\Gamma(d/2)$ is the surface of the unit sphere in $d$ dimensions, equal to 2 for $d=1$. Set $k=\sqrt{2m_ek_BT}\,t$ and $x=\mu_e/k_BT$. The integral gains the factor $(2m_ek_BT)^{d/2}$, and the constants combine as

$$
\frac{\pi^{d/2}(2m_ek_BT)^{d/2}}{(2\pi)^d}
=\left(\frac{2\pi m_ek_BT}{4\pi^2}\right)^{d/2}
=\left(\frac{m_ek_BT}{2\pi}\right)^{d/2}.
$$

Hence $n=2(m_ek_BT/2\pi)^{d/2}F_d(x)$. The hole density has the same form with $m_h$ and $\mu_h/k_BT$, and at transparency $\mu_h/k_BT=-x$. Equating the two densities and cancelling $2(k_BT/2\pi)^{d/2}$ gives

$$
m_e^{d/2}F_d(x)=m_h^{d/2}F_d(-x).
$$

Temperature has disappeared. The function $F_d$ increases from zero to infinity as its argument runs from $-\infty$ to $\infty$. The left side therefore rises from zero while the right side falls to zero, and they cross once, at $x^*$. Putting $x^*$ into the density proves the result.

The law has a simple reading in terms of the thermal wavelength $\lambda_e=\sqrt{2\pi/(m_ek_BT)}$, since $n_{\rm tr}\lambda_e^d=2F_d(x^*)$. Transparency requires a fixed number of electrons in each thermal volume, and that volume shrinks as $T^{-d/2}$. Parabolic bands have no energy scale of their own, so the chemical potentials at transparency must be fixed multiples of $k_BT$.

Two dimensions allow a closed equation. With $u=t^2$,

$$
F_2(x)=\int_0^\infty\frac{du}{1+e^{u-x}}
=\Big[-\ln(1+e^{x-u})\Big]_0^\infty=\ln(1+e^x).
$$

Write $r=m_h/m_e$ and $y=e^{x^*}$. Neutrality reads $\ln(1+y)=r\ln(1+1/y)$, so

$$
1+y=\left(\frac{1+y}{y}\right)^r
\quad\Longrightarrow\quad y^r=(1+y)^{r-1}.
$$

For equal masses $y=1$ and $n_{\rm tr}=(m_ek_BT/\pi)\ln2$. For $r=2$ the equation is $y^2=1+y$, whose positive root is $1.618$. For very heavy holes $y$ is large, and $\ln(1+y)\simeq x^*$ and $\ln(1+1/y)\simeq e^{-x^*}$ give $x^*e^{x^*}\simeq r$. The electrons are then strongly degenerate, yet the density remains proportional to $T$, because $\mu_e=x^*k_BT$ is itself proportional to $T$.

For a dot, let the electron level hold $g_e$ states and the hole level $g_h$ states. Neutrality and transparency are now

$$
g_ef_e=g_hf_h,\qquad f_e+f_h=1 .
$$

Substituting $f_h=1-f_e$ gives $(g_e+g_h)f_e=g_h$, and the number of electrons per dot is

$$
N_{\rm tr}=g_ef_e=\frac{g_eg_h}{g_e+g_h}.
$$

For two spin states each, $N_{\rm tr}=1$; for $g_e=2$ and $g_h=4$ it is $8/6=1.33$. No temperature enters. The band formula agrees when continued to $d=0$. An integration by parts in $F_d$, with $g(t)=1/(1+e^{t^2-x})$ and $(d/2)\Gamma(d/2)=\Gamma(1+d/2)$, gives

$$
F_d(x)=-\frac{1}{\Gamma(1+d/2)}\int_0^\infty t^d g'(t)\,dt
\;\longrightarrow\; g(0)=\frac{1}{1+e^{-x}}\qquad(d\to0),
$$

which is the occupation of a single level.

The dot result does not need independent electrons and holes. Let $n_e$ and $n_h$ be the occupations, 0 or 1, of two states coupled by light. In each configuration emission minus absorption is $n_en_h-(1-n_e)(1-n_h)=n_e+n_h-1$. With two spin pairs of equal strength and a common photon energy, the mean of the sum is $\langle N_e\rangle+\langle N_h\rangle-2$. It vanishes for a neutral ensemble when $\langle N_e\rangle=1$, whatever the correlations.

A charging energy $U(N_e-N_h)^2/2$ shows this. Creating or removing a pair leaves $N_e-N_h$ unchanged, so the transition stays a single line. At transparency the level energies are balanced by the chemical potentials, and a configuration has weight $e^{-U(N_e-N_h)^2/2k_BT}$. Exchanging filled and empty states preserves this weight and turns $N_e$ into $2-N_e$, so the mean is again one. Among the 16 configurations, 6 have zero charge difference, 8 have difference $\pm1$ and 2 have $\pm2$. With $q=e^{-U/2k_BT}$, the probability that both states of a chosen pair are filled is

$$
P=\frac{2+2q}{6+8q+2q^4}.
$$

The numerator counts the four settings of the other pair. For $U=0.020$ eV, $P$ falls from 0.292 at 200 K to 0.277 at 400 K, against 0.25 for independent carriers. The correlations change with temperature while the transparency occupation does not.

For the same ideal dot, a laser that needs a mean inversion $\gamma=f_e+f_h-1$ to overcome its losses needs $2N-2=2\gamma$, or $N=1+\gamma$. This too is independent of temperature, provided that the losses, the line width and the transition strength are. It is a statement about carrier number; the current that maintains this number also depends on the recombination rates.

For numbers, take $m_e=0.067$, with $m_h=0.45$ in bulk and $m_h=0.20$ in a well or wire. These are rough GaAs-like values. In ordinary units $m_ek_BT$ is divided by $\hbar^2/m_0=7.62$ eV Å$^2$, where $m_0$ is the free-electron mass. At 300 K, $k_BT=0.02585$ eV. For the well, a numerical root search gives $x^*=0.761$ and $F_2(x^*)=1.144$. The arithmetic is

$$
n_{\rm tr}=\frac{0.067\times0.02585}{\pi\times7.62}\times1.144
=8.28\times10^{-5}\ \text{Å}^{-2}
=8.28\times10^{11}\ \text{cm}^{-2}.
$$

The electron chemical potential is $0.761\times0.02585=0.020$ eV above its edge, and the hole chemical potential lies the same distance outside its band. The holes, with their greater density of states, need less filling.

The same procedure, with the integral $F_d$ evaluated by quadrature, gives the following densities.

| System | $x^*$ | 200 K | 300 K | 400 K |
|---|---|---|---|---|
| Wire (cm$^{-1}$) | 0.436 | $7.66\times10^5$ | $9.39\times10^5$ | $1.08\times10^6$ |
| Well (cm$^{-2}$) | 0.761 | $5.52\times10^{11}$ | $8.28\times10^{11}$ | $1.10\times10^{12}$ |
| Bulk (cm$^{-3}$) | 1.847 | $6.17\times10^{17}$ | $1.13\times10^{18}$ | $1.75\times10^{18}$ |

At 300 K the wire and bulk values are $9.39\times10^{-3}$ Å$^{-1}$ and $1.13\times10^{-6}$ Å$^{-3}$. Doubling the temperature multiplies the densities by $\sqrt2$, 2 and $2\sqrt2$.

To see what breaks the law, divide the neutrality condition by $T^{d/2}$ and regard its two sides as curves against $x$, one rising for electrons and one falling for holes. The height of their crossing is $n_{\rm tr}/T^{d/2}$, apart from constants. Anything that lifts either curve as $T$ increases raises the exponent, and anything that lowers one reduces it. Several parabolic bands that share one edge keep the law, because their densities all scale alike. Adding light holes of mass 0.08 to the bulk example changes the 300 K density to $1.16\times10^{18}$ cm$^{-3}$ and leaves the exponent at 3/2.

A new energy scale does change the exponent. Subbands at higher energy become easier to reach on heating, which lifts the curves. Nonparabolicity of the form $E(1+\alpha E)=k^2/2m_e$, with $E$ measured from the subband edge and $m_e$ the mass there, gives the well a density of states $m_e(1+2\alpha E)/\pi$, which also lifts the electron curve. With $N_A$ ionized acceptors per area the condition is $n+N_A=p$, where $p$ is the hole density. The hole curve is lowered by $N_A/T$, a reduction that shrinks on heating, so the exponent rises. An electron mass that falls with temperature lowers the electron curve. If transparency is required at a photon energy $\Delta$ above the edge, then $\mu_h/k_BT=\Delta/k_BT-x$, and the hole curve drops as $T$ rises.

The sizes can be estimated for an 8 nm GaAs/AlGaAs well with rough barrier heights of 0.23 eV for electrons and 0.13 eV for holes. Inside the well write the wave as $\sin(kz+\delta)$. With equal mass in well and barrier, matching to a decaying wave at one wall gives $\sin\delta=k/k_0$, where $k_0=\sqrt{2mV}$ and $V$ is the barrier height. Symmetry repeats this phase at the other wall, so a well of width $L$ has levels at

$$
kL=n\pi-2\arcsin(k/k_0),\qquad n=1,2,\dots
$$

Growth-direction masses of 0.35 for heavy and 0.09 for light holes put the second heavy-hole level 0.032 eV, and the first light-hole level 0.019 eV, beyond the first heavy-hole level. The second electron level is 0.119 eV above the first. Two hole subbands thus lie within about $k_BT$ of the edge or little beyond it.

The table changes one assumption at a time and keeps the rest of the ideal well fixed. The exponent is the mean slope $\ln[n(350\,{\rm K})/n(250\,{\rm K})]/\ln(350/250)$, from numerical solutions.

| Change | $n_{\rm tr}$ at 300 K ($10^{11}$ cm$^{-2}$) | Exponent |
|---|---|---|
| None | 8.3 | 1.00 |
| All bound subbands | 10.8 | 1.25 |
| $\alpha=0.6$ eV$^{-1}$ | 8.5 | 1.02 |
| $N_A=5\times10^{11}$ cm$^{-2}$ | 6.4 | 1.26 |
| Electron mass follows gap | 8.3 | 0.95 |
| Symmetric line broadening (see below) | 9.2 | 0.89 |
| $\Delta=0.020$ eV | 10.7 | 0.75 |
| $m_h=0.11$ in plane | 6.4 | 1.00 |

All hole subbands were given the in-plane mass 0.20 in the second row. The fifth row takes $m_e$ proportional to a gap of 1.42 eV at 300 K that falls by 0.00045 eV/K. For broadening, the inversion was averaged over transition energies $E$ above the edge with weight ${\rm sech}(E/0.007\ {\rm eV})$, and this average was set to zero. That row therefore describes transparency at the edge photon energy, a different criterion from the first appearance of gain anywhere. It also uses the same symmetric line for emission and absorption, a common shortcut that conflicts with thermal equilibrium. For carriers in equilibrium within each band, the ratio of emission to absorption at a photon energy $\Delta$ above the edge is $e^{(\mu_e+\mu_h-\Delta)/k_BT}$ whatever the line shape, so transparency at the edge stays at $\mu_e+\mu_h=0$. The shift in that row thus shows the error of the shortcut, not a real effect of broadening. Broadening can still change the density at which gain first appears. A line with a tail below the edge can show gain there while $\mu_e+\mu_h$ is still negative, and the interactions that broaden the line can also alter how carriers fill the states. Neither effect is modelled here.

Transparency densities near $10^{12}$ cm$^{-2}$ in a well and $10^{18}$ cm$^{-3}$ in bulk are of the right rough size for GaAs lasers. Neither the ideal density nor the ideal power is exact. In this estimate the extra subbands raise the 300 K density by 31% relative to the ideal well and the exponent by a quarter. A fixed photon energy above the edge also raises this density, but it lowers the exponent. Real valence subbands also mix and are not parabolic, so a single in-plane mass is a rough description. Using 0.11 instead of 0.20 lowers the density by 23%, but mixing acts in the opposite direction: the top subband is light only near $k=0$ and much heavier over the range that is filled at room temperature. The size of this effect has to come from a multiband calculation, which is not made here. These separate changes should not simply be added. Escape into the barriers has not been included either. With 50 nm of barrier on each side and the same masses there (for holes 0.35 and 0.09 along the growth direction and 0.20 in plane), the row for all bound subbands would change from 10.8 to $11.3\times10^{11}$ cm$^{-2}$, and its exponent from 1.25 to 1.47. Both values depend on the barrier thickness and on the masses assumed there.

Dots depart from their ideal even more. Take rough InAs/GaAs values: above the two-state ground level lie shells of 4 and 6 states, at 0.060 and 0.120 eV for electrons and at 0.020 and 0.040 eV for holes. The ground transition is still transparent when $\mu_e+\mu_h=0$, with both measured from the ground levels, but neutrality now includes all shells:

$$
N=\sum_i\frac{g_i}{1+e^{(E_i-\mu_e)/k_BT}}
=\sum_i\frac{g_i}{1+e^{(E_i'+\mu_e)/k_BT}} .
$$

Here $E_i$ and $E_i'$ are the electron and hole shell energies. At $\mu_e=0$ the closely spaced hole shells would hold more carriers than the electron shells, so $\mu_e$ must be positive. The solution is $N=1.55$, 2.06 and 2.56 at 200, 300 and 400 K.

Such dots usually sit on a thin wetting layer, which acts as a well. Let its edges lie 0.18 eV above the electron ground level and 0.10 eV beyond the hole ground level, with masses 0.067 and 0.20, and let there be $5\times10^{10}$ dots per cm$^2$. Counting each dot's share of the layer, the numbers become 1.56, 2.25 and 3.29. Between 200 and 400 K this is a factor of 2.1, slightly more than the factor of 2 for an ideal well. These numbers leave out the GaAs around the layer, which matters more and more on heating. For example, take 100 nm of GaAs with masses 0.067 and 0.45 and with edges 0.21 eV above the electron ground level and 0.125 eV beyond the hole ground level. The numbers then become 1.66, 3.47 and 8.65, so the values with the layer alone are lower estimates. An occupation of one pair at every temperature therefore requires the excited shells, the layer and the surrounding GaAs to lie many $k_BT$ away for both carriers; in this example the hole spacings fail that condition most clearly. The estimate treats all dots as identical and in equilibrium with the layer. Size variation and slow exchange of carriers between dots would need a separate calculation.
